# Ehrlich–Schwoebel asymmetry and the stability of a step train

## Premises and conventions

**Geometry.** A vicinal surface carries straight, parallel steps of equal height at positions $x_n$, with $x$ increasing downhill and $x_{n+1}>x_n$. Terrace $n$ lies ahead of step $n$ and has width $l_n=x_{n+1}-x_n$. It is the lower terrace of step $n$ and the upper terrace of step $n+1$. The train is periodic: $M\ge 2$ steps share a fixed length $Ml$, so the mean terrace width is $l$.

**Terraces.** Adatoms of areal density $c$ arrive with flux $F$ (per area and time), diffuse with coefficient $D$ and desorb at rate $c/\tau$. No islands nucleate. The density is quasi-static: at each instant it is the stationary solution for steps held at their present positions.

**Steps.** Adatoms attach from the lower terrace with kinetic coefficient $k_+$ and from the upper terrace with $k_-$. All steps have the same equilibrium density $c_{\rm eq}$, and no adatom crosses a step without attaching. The attachment lengths are
$$d_\pm=D/k_\pm ,$$
where $d_\pm=0$ denotes infinitely fast attachment. A normal Ehrlich–Schwoebel barrier hinders attachment from above, $d_->d_+$; an inverse barrier means $d_-<d_+$. Each attached adatom adds an area $s$ to the upper terrace.

**Driving force.** Define
$$G=F-\frac{c_{\rm eq}}{\tau},\qquad \lambda=\sqrt{D\tau}.$$
The steps advance downhill (growth) for $G>0$ and retreat (sublimation) for $G<0$, as shown in step 2 of the proof.

## Result

**(a) Dispersion relation.** Let the step velocity be $v_n=f_+(l_n)+f_-(l_{n-1})$. A small displacement of the steps proportional to $e^{iqn+\omega t}$ then has
$$\mathrm{Re}\,\omega=-\left[f_+'(l)-f_-'(l)\right](1-\cos q). \tag{1}$$

**(b) Diffusion model.** Under the premises above,
$$\mathrm{Re}\,\omega=-\,sG\,\frac{d_-^2-d_+^2}{\lambda^2Q^2}\,(1-\cos q), \tag{2}$$
$$Q=\left(1+\frac{d_+d_-}{\lambda^2}\right)\sinh\frac{l}{\lambda}+\frac{d_++d_-}{\lambda}\cosh\frac{l}{\lambda}.$$

**(c) No desorption.** For $\tau\to\infty$ at fixed $D$, $F$ and $c_{\rm eq}$,
$$f_\pm(l)=sFl\,\frac{l/2+d_\mp}{l+d_++d_-},\qquad
\mathrm{Re}\,\omega=-\,sF\,\frac{d_-^2-d_+^2}{(l+d_++d_-)^2}\,(1-\cos q). \tag{3}$$

The sign of $\mathrm{Re}\,\omega$ for $\cos q\neq1$ follows from $G$ and $d_--d_+$:

| | growth, $G>0$ | sublimation, $G<0$ |
|---|---|---|
| normal barrier, $d_->d_+$ | terraces equalise | steps bunch |
| inverse barrier, $d_-<d_+$ | steps bunch | terraces equalise |

**(d) Finite amplitude.** If $M$ is even and the widths alternate between $l+\delta$ and $l-\delta$ with $0<\delta<l$, then $\delta$ decreases to zero in the stable cases. In the unstable cases it grows until the steps meet in pairs after a finite time.

## Proof

### Step 1: linear stability for general $f_\pm$

Equal terraces give the uniform motion $x_n=nl+vt$ with $v=f_+(l)+f_-(l)$. Add a small displacement $\varepsilon_n(t)$. The terrace widths become
$$l_n=l+\varepsilon_{n+1}-\varepsilon_n,\qquad l_{n-1}=l+\varepsilon_n-\varepsilon_{n-1}.$$
To first order in the displacements,
$$\dot\varepsilon_n=f_+'(l)\,(\varepsilon_{n+1}-\varepsilon_n)+f_-'(l)\,(\varepsilon_n-\varepsilon_{n-1}).$$
Inserting $\varepsilon_n\propto e^{iqn+\omega t}$ and dividing by this factor gives
$$\omega=f_+'(l)\,(e^{iq}-1)+f_-'(l)\,(1-e^{-iq}).$$
The real part of $e^{iq}-1$ is $-(1-\cos q)$, and that of $1-e^{-iq}$ is $1-\cos q$. This proves (1).

Periodicity requires $q=2\pi j/M$ with $j=0,\dots,M-1$. These $M$ Fourier modes span all displacements of the train. The mode $q=0$ shifts all steps together and leaves the widths unchanged. In every other mode the deviation of the widths is
$$l_n-l=(e^{iq}-1)\,\varepsilon_n ,$$
so it grows or decays at the rate $\mathrm{Re}\,\omega$. If $f_+'>f_-'$, every small deviation of the widths decays. If $f_+'<f_-'$, every mode with $q\ne0$ grows.

### Step 2: adatom currents into the two edges of a terrace

Place the origin at the step behind the terrace, so that the terrace occupies $0<x<l$. Here $l$ stands for any terrace width. Write $y=c-c_{\rm eq}$ for the excess density. The stationary balance $Dc''-c/\tau+F=0$ becomes
$$Dy''-\frac{y}{\tau}+G=0.$$

At $x=0$ the terrace is the lower one of the step, and the current into the step is $J_+=Dy'(0)=k_+y(0)$. At $x=l$ it is the upper one of the next step, and the current into that step is $J_-=-Dy'(l)=k_-y(l)$. In terms of the attachment lengths,
$$d_+\,y'(0)=y(0),\qquad -d_-\,y'(l)=y(l).$$

The general solution is
$$y=G\tau+A\cosh\frac{x}{\lambda}+B\sinh\frac{x}{\lambda}.$$
Set $\alpha=d_+/\lambda$, $\beta=d_-/\lambda$, $C=\cosh(l/\lambda)$ and $S=\sinh(l/\lambda)$. The condition at $x=0$ gives
$$A=\alpha B-G\tau.$$
The condition at $x=l$ reads
$$\beta(AS+BC)+G\tau+AC+BS=0.$$
Substituting $A$ and collecting the terms in $B$ gives
$$B\left[(1+\alpha\beta)S+(\alpha+\beta)C\right]=G\tau\,(C-1+\beta S).$$
The bracket is $Q$, which is positive for $l>0$, so the solution exists and is unique. Since $y'(0)=B/\lambda$ and $D\tau=\lambda^2$,
$$J_+=\frac{DB}{\lambda}=G\lambda\,\frac{C-1+\beta S}{Q}.$$
The reflection $x\to l-x$ exchanges the two edges and hence $\alpha$ and $\beta$, while $Q$ is unchanged. Therefore
$$J_-=G\lambda\,\frac{C-1+\alpha S}{Q}.$$

Step $n$ receives $J_+$ from terrace $n$ ahead of it and $J_-$ from terrace $n-1$ behind it. Each adatom adds area $s$, so $v_n=f_+(l_n)+f_-(l_{n-1})$ with
$$f_+=sG\lambda\,\frac{C-1+\beta S}{Q},\qquad f_-=sG\lambda\,\frac{C-1+\alpha S}{Q}. \tag{4}$$
The factors multiplying $G$ are positive, so the velocity has the sign of $G$. This justifies the naming of growth and sublimation.

### Step 3: the difference that decides stability

Let $g=f_+-f_-$. The terms $C-1$ cancel, and division of numerator and denominator by $S$ gives
$$g(l)=\frac{sG\lambda(\beta-\alpha)}{P},\qquad P=1+\alpha\beta+(\alpha+\beta)\coth\frac{l}{\lambda}.$$
The derivative of $P$ is
$$P'(l)=-\frac{\alpha+\beta}{\lambda S^2}.$$
With $PS=Q$ it follows that
$$g'(l)=-\,sG\lambda(\beta-\alpha)\frac{P'}{P^2}
=sG\,\frac{\beta^2-\alpha^2}{Q^2}. \tag{5}$$
Insertion in (1) proves (2). As $d_\pm\ge0$, the sign of $d_-^2-d_+^2$ is that of $d_--d_+$, which proves the linear content of the table.

### Step 4: the limit without desorption

As $\tau\to\infty$, $G\to F$ and $\lambda\to\infty$. Expansion of the hyperbolic functions gives
$$\lambda^2(C-1+\beta S)\to \frac{l^2}{2}+d_-l,\qquad \lambda Q\to l+d_++d_- .$$
Written as $f_+=sG\,\lambda^2(C-1+\beta S)/(\lambda Q)$, equation (4) turns into the first formula of (3). The formula for $f_-$ follows by exchanging $d_+$ and $d_-$. Their sum is $sFl$: every deposited adatom reaches one of the two edges. Their difference and its derivative are
$$g(l)=sFl\,\frac{d_--d_+}{l+d_++d_-},\qquad
g'(l)=sF\,\frac{d_-^2-d_+^2}{(l+d_++d_-)^2},$$
which completes (3).

The mechanism can be read from these formulas. With a normal barrier during growth, widening a terrace speeds up the step behind it more than the step ahead of it, because $f_+'>f_-'$. The terrace then narrows. Reversing the asymmetry or the sign of $G$ reverses this response.

### Step 5: alternating terraces of finite amplitude

Subtracting the velocities of neighbouring steps gives
$$\dot l_n=f_+(l_{n+1})+f_-(l_n)-f_+(l_n)-f_-(l_{n-1}).$$
Let $l_n=l+\delta$ for even $n$ and $l_n=l-\delta$ for odd $n$. The equations for even and odd $n$ both reduce to
$$\dot\delta=-\left[g(l+\delta)-g(l-\delta)\right], \tag{6}$$
so the alternating pattern is preserved.

By (5), $g'$ has the same sign for all positive widths. If $g'>0$, the right side of (6) is negative for $0<\delta<l$ and vanishes at $\delta=0$, so $\delta$ falls to zero as $t\to\infty$. If $g'<0$, the right side is positive. Its derivative with respect to $\delta$, $-g'(l+\delta)-g'(l-\delta)$, is positive too. Hence $\delta$ grows at least as fast as it does initially and reaches $l$ in a finite time. The narrow terraces then have zero width and the steps have met in pairs. This proves (d).

Without desorption, put $\Lambda=l+d_++d_-$. The difference in (6) is
$$g(l+\delta)-g(l-\delta)=sF(d_--d_+)\left[\frac{l+\delta}{\Lambda+\delta}-\frac{l-\delta}{\Lambda-\delta}\right]
=\frac{2sF(d_-^2-d_+^2)\,\delta}{\Lambda^2-\delta^2},$$
because the numerator of the bracket is $2\delta(\Lambda-l)=2\delta(d_++d_-)$. Separating the variables and integrating from $\delta_0$ to $\delta_1$ gives the time
$$t=\frac{\Lambda^2\ln(\delta_0/\delta_1)-(\delta_0^2-\delta_1^2)/2}{2sF(d_-^2-d_+^2)}. \tag{7}$$
For $d_->d_+$ it applies with $\delta_1<\delta_0$, for $d_-<d_+$ with $\delta_1>\delta_0$. $\blacksquare$

## Numerical illustration: a model of vicinal GaAs(110) growth

Consider a model step train for growth on vicinal GaAs(110). Ga adatoms are taken as the diffusing species, and each attached Ga adatom is taken to complete one GaAs unit of area $s$ with As from the supply. Desorption of Ga is left out. The product $sF$ is then the deposition rate in layers per unit time.

**Conditions.** The temperature is $T=$ 750 K, the deposition rate is $sF=$ 0.5 layers per second and the mean terrace width is $l=$ 20 nm. The terraces initially alternate between 24 nm and 16 nm, so $\delta_0=$ 4 nm.

**Attachment lengths.** Let adatoms hop a distance $a$ perpendicular to the steps, with rate $\nu$ in each direction, so that $D=a^2\nu$. The row of sites next to a step holds $ca$ adatoms per unit step length. If they hop into the step with rate $\nu'$, the attachment current is $ca\nu'$, hence $k=a\nu'$ and $d=D/k=a\nu/\nu'$. Let attachment from below have $\nu'=\nu$, and attachment from above an additional barrier $E$ with an unchanged prefactor. Then
$$d_+=a,\qquad d_-=a\,e^{E/k_{\rm B}T}.$$
With an assumed hop length $a=$ 0.4 nm and an assumed barrier $E=$ 0.2 eV, these are $d_+=$ 0.400 nm and $d_-=$ 8.83 nm.

**Linear rate.** The alternating pattern is the mode $q=\pi$, for which $1-\cos q=2$. Equation (3) gives
$$\mathrm{Re}\,\omega=-\,2sF\,\frac{d_-^2-d_+^2}{(l+d_++d_-)^2},$$
which equals −0.0911 s⁻¹. A small alternating deviation falls by a factor $e$ in 11.0 s, during which 5.49 layers are deposited.

**Finite amplitude.** Equation (7) gives 15.1 s for $\delta$ to fall from 4 nm to 1.0 nm.

**Inverse barrier.** Now exchange the two attachment lengths and keep all other parameters. The linear rate changes sign to 0.0911 s⁻¹. By (7) with $\delta_1=l$, the same initial deviation grows until the steps meet in pairs after 15.2 s. In this model the side on which the barrier acts decides whether the train becomes regular or bunches.